**Best stage ratio of a tapered inverter chain with self-loading**

The program tests that the continuous optimum ratio $f$ of an inverter chain obeys $f(\ln f-1)=\gamma$, where $\gamma$ is the drain capacitance divided by the input capacitance of an inverter. It asserts that free optimization of the inverter sizes gives equal ratios, and that direct minimization over a real number of stages $N$ reproduces the closed form, the minimum delay, the slope $1/\ln f$ and the flatness of the minimum. It also asserts, by enumeration over many load ratios $F$, that the best integer $N$ is a neighbour of the continuous optimum. Simulated chains of square-law transistors without gate-drain coupling must give the same optimum ratios within 0.05; the output shows 2.718 for $\gamma=0$ and 3.591 for $\gamma=1$. With gate-drain coupling of one fifth of the input capacitance, the simulated optimum for $\gamma=1$ is 3.635. For a 100 fF Cu wire with $F=200$ and $\gamma=1$, four stages are best, with a delay of 66.0 ps. A distributed ladder model with wire resistance and inductance reduced to one hundredth reproduces the lumped delay of the last stage within 1%, and the program asserts that the full wire resistance and inductance together change it by less than 5% of the total chain delay.

## Check in Python

```python
"""
Tapered inverter chain driving a capacitive wire: test of the best stage ratio.

Result under test: with self-loading gamma = (drain capacitance)/(input
capacitance), the continuous optimum ratio f solves f*(ln f - 1) = gamma,
so f = e for gamma = 0 and f = 3.59 for gamma = 1.

Symbols: R0, C0 = resistance and input capacitance of the unit inverter;
F = load capacitance / C0; N = number of stages; f = F**(1/N).
Units inside the program: ps, fF, kOhm, nH, V (kOhm*fF = ps, nH*fF = ps^2).
"""
import numpy as np
from scipy.constants import c as light_speed
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import lambertw

LN2 = np.log(2.0)

# ---- example parameters (rough typical values) ----
R0, C0, GAMMA, VDD = 10.0, 0.5, 1.0, 1.0
length_um, width_um, thick_um = 400.0, 1.0, 1.0
cap_per_um = 0.25
rho_300, temp_coeff, temp_use = 2.0, 0.0039, 373.0   # uOhm cm, 1/K, K
eps_r = 3.0
neighbour_fraction = 0.5     # part of wire capacitance going to neighbours
miller = 0.2                 # gate-drain capacitance / input capacitance
input_edge = 30.0            # ps, full linear ramp
tau = R0 * C0
C_wire = cap_per_um * length_um
F = C_wire / C0


def chain_delay(n, load_ratio, gamma):
    """Delay in ps of n equal-ratio stages; n may be real."""
    return LN2 * tau * n * (gamma + load_ratio ** (1.0 / n))


def ratio_formula(gamma):
    return float(np.exp(1.0 + lambertw(gamma / np.e).real))


def ratio_direct(gamma, load_ratio):
    """Best ratio by direct minimization of the delay over real n."""
    res = minimize_scalar(lambda n: chain_delay(n, load_ratio, gamma),
                          bounds=(1.0, 30.0), method="bounded",
                          options={"xatol": 1e-9})
    return load_ratio ** (1.0 / res.x), res.fun


# ---- equal ratios: free optimization of all inner inverter sizes ----
def delay_from_sizes(log_inner):
    s = np.exp(np.concatenate(([0.0], log_inner, [np.log(F)])))
    resistance = R0 / s[:-1]
    capacitance = GAMMA * C0 * s[:-1] + C0 * s[1:]
    return LN2 * np.sum(resistance * capacitance)


free = minimize(delay_from_sizes, np.array([0.3, 3.5, 3.9]), method="BFGS")
free_ratios = np.exp(np.diff(np.concatenate(([0.0], free.x, [np.log(F)]))))
assert np.allclose(free_ratios, F ** 0.25, rtol=1e-3)
assert abs(free.fun / chain_delay(4, F, GAMMA) - 1) < 1e-6

# ---- continuous optimum, its minimum delay, slope and flatness ----
for g in (0.0, 0.5, 1.0, 2.0):
    for load in (F, 5000.0):
        f_num, t_num = ratio_direct(g, load)
        assert abs(f_num - ratio_formula(g)) < 1e-4
        assert abs(t_num / (LN2 * tau * ratio_formula(g) * np.log(load))
                   - 1) < 1e-8
f_zero, f_one = ratio_formula(0.0), ratio_formula(1.0)
assert abs(f_zero - np.e) < 1e-12 and abs(f_one - 3.59) < 0.005
slope = (ratio_direct(1.05, F)[0] - ratio_direct(0.95, F)[0]) / 0.1
assert abs(slope - 1.0 / np.log(f_one)) < 2e-3
t_cont = ratio_direct(1.0, F)[1]
shift = 0.02
excess = np.mean([chain_delay(np.log(F) / (np.log(f_one) + d), F, 1.0)
                  / t_cont - 1 for d in (-shift, shift)])
assert abs(excess / (shift ** 2 / (2 * np.log(f_one))) - 1) < 0.01

# ---- integer number of stages ----
stages = np.arange(1, 25)
for g in (0.0, 1.0):
    for load in np.geomspace(1.5, 1e5, 200):
        best = stages[np.argmin(chain_delay(stages, load, g))]
        n_real = np.log(load) / np.log(ratio_formula(g))
        assert best in (max(1, np.floor(n_real)), np.ceil(n_real))
N_best = int(stages[np.argmin(chain_delay(stages, F, GAMMA))])
N_naive = int(stages[np.argmin(chain_delay(stages, F, 0.0))])


def equal_delay_load(n):
    return brentq(lambda x: chain_delay(n, x, GAMMA)
                  - chain_delay(n + 1, x, GAMMA), 2.0, 1e6)


F_low, F_high = equal_delay_load(N_best - 1), equal_delay_load(N_best)
assert F_low < F < F_high


def cost(n):
    """Summed inverter size, and energy per full cycle in fJ."""
    f = F ** (1.0 / n)
    total = np.sum(f ** np.arange(n))
    assert abs(total / ((F - 1) / (f - 1)) - 1) < 1e-10
    return total, ((1 + GAMMA) * C0 * total + C_wire) * VDD ** 2


# ---- square-law transistor chain; voltages in units of the supply ----
V_T = 0.3


def channel_current(gate, drain):
    source_side = np.maximum(gate - V_T, 0.0)
    drain_side = np.maximum(gate - drain - V_T, 0.0)
    return 0.5 * (source_side ** 2 - drain_side ** 2)


def crossing_times(n, f, gamma, coupling, ramp):
    """Half-supply crossing time of each output, input ramp from t = 0."""
    size = f ** np.arange(n)
    cap = np.diag(gamma * size + f * size)
    for i in range(1, n):
        cap[i, i - 1] = cap[i - 1, i] = -coupling * size[i]
    inv_cap = np.linalg.inv(cap)

    def rhs(t, v):
        gate = np.concatenate(([min(t / ramp, 1.0)], v[:-1]))
        current = size * (channel_current(1 - gate, 1 - v)
                          - channel_current(gate, v))
        if t < ramp:
            current[0] += coupling / ramp
        return inv_cap @ current

    start = (1.0 + (-1.0) ** np.arange(n)) / 2
    t = np.linspace(0.0, 70 * (gamma + f) + ramp, 8001)
    sol = solve_ivp(rhs, (0.0, t[-1]), start, method="LSODA", t_eval=t,
                    rtol=1e-7, atol=1e-9, max_step=1.0, first_step=0.01)
    assert sol.success
    times = []
    for v in sol.y - 0.5:
        change = np.nonzero(v[:-1] * v[1:] <= 0)[0]
        assert len(change) > 0
        k = change[-1]
        times.append(t[k] + (t[k + 1] - t[k]) * v[k] / (v[k] - v[k + 1]))
    return np.array(times)


def simulated_optimum(gamma, coupling):
    """Best ratio from interior stage delays of long uniform chains."""
    ratios = np.array([2.0, 3.0, 4.0, 5.0, 6.0])
    delays = []
    for f in ratios:
        cross = crossing_times(10, f, gamma, coupling, 10.0)
        delays.append(cross[7] - cross[6])
    poly = np.polyfit(ratios, delays, 2)
    res = minimize_scalar(lambda f: np.polyval(poly, f) / np.log(f),
                          bounds=(2.0, 6.0), method="bounded")
    return res.x, delays[2]


sim_zero, _ = simulated_optimum(0.0, 0.0)
sim_one, interior = simulated_optimum(1.0, 0.0)
sim_miller, interior_miller = simulated_optimum(1.0, miller)
assert abs(sim_zero - f_zero) < 0.05
assert abs(sim_one - f_one) < 0.05

# time unit chosen so that an interior stage has the delay of the RC model
unit_ps = LN2 * tau * (1.0 + 4.0) / interior


def simulated_total(n, coupling):
    ramp = input_edge / unit_ps
    cross = crossing_times(n, F ** (1.0 / n), GAMMA, coupling, ramp)
    return (cross[-1] - ramp / 2) * unit_ps


sim_plain = {n: simulated_total(n, 0.0) for n in (3, 4, 5)}
sim_coupled = {n: simulated_total(n, miller) for n in (3, 4, 5)}

# ---- distributed wire behind the last inverter ----
f_best = F ** (1.0 / N_best)
last_size = f_best ** (N_best - 1)
R_last, C_drain = R0 / last_size, GAMMA * C0 * last_size
rho_use = rho_300 * (1 + temp_coeff * (temp_use - 300.0))
R_wire = (rho_use * 1e-8 * length_um * 1e-6
          / (width_um * thick_um * 1e-12)) / 1e3
flight = length_um * 1e-6 * np.sqrt(eps_r) / light_speed * 1e12
L_wire = flight ** 2 / C_wire


def far_end_delay(r_wire, l_wire, segments=40):
    """50% delay at the open far end after a step of the last inverter."""
    n = segments
    cap = np.full(n + 1, C_wire / n)
    cap[0] = cap[0] / 2 + C_drain
    cap[-1] /= 2
    a = np.zeros((2 * n + 1, 2 * n + 1))
    a[0, 0] = -1.0 / (R_last * cap[0])
    for k in range(n):
        j = n + 1 + k
        a[k, j] -= 1.0 / cap[k]
        a[k + 1, j] += 1.0 / cap[k + 1]
        a[j, k], a[j, k + 1] = n / l_wire, -n / l_wire
        a[j, j] = -r_wire / l_wire
    dt = 0.05
    step = expm(a * dt)
    state = np.concatenate((-np.ones(n + 1), np.zeros(n)))
    for m in range(4000):
        new = step @ state
        if new[n] >= -0.5:
            return dt * (m + (-0.5 - state[n]) / (new[n] - state[n]))
        state = new
    raise AssertionError("far end never reached half supply")


last_delay = LN2 * R_last * (C_drain + C_wire)
lumped = far_end_delay(0.01 * R_wire, 0.01 * L_wire)
with_r = far_end_delay(R_wire, 0.01 * L_wire)
with_rl = far_end_delay(R_wire, L_wire)
assert abs(lumped / last_delay - 1) < 0.01
T_best = chain_delay(N_best, F, GAMMA)
assert abs(with_rl - last_delay) < 0.05 * T_best
crosstalk = LN2 * R_last * neighbour_fraction * C_wire

# ---- printed numbers ----
print(f"unit inverter: R0 = {R0:.1f} kOhm, C0 = {C0:.2f} fF")
print(f"self-loading gamma = {GAMMA:.1f}, supply = {VDD:.1f} V")
print(f"R0*C0 = {tau:.2f} ps, ln2*R0*C0 = {LN2 * tau:.3f} ps")
print(f"Cu wire length, width, thickness = {length_um:.0f}, "
      f"{width_um:.1f}, {thick_um:.1f} um")
print(f"wire capacitance = {cap_per_um:.2f} fF/um, total {C_wire:.1f} fF")
print(f"load ratio F = {F:.1f}, ln F = {np.log(F):.4f}")
for g in (0.0, 0.5, 1.0, 2.0):
    print(f"optimum ratio at gamma {g:.1f} = {ratio_formula(g):.4f}")
print(f"slope df/dgamma at gamma 1 (numerical) = {slope:.4f}")
print(f"continuous N at gamma 0 = {np.log(F) / np.log(f_zero):.3f}")
print(f"continuous N at gamma 1 = {np.log(F) / np.log(f_one):.3f}")
print(f"continuous minimum delay, gamma 1 = {t_cont:.2f} ps")
penalty = chain_delay(np.log(F), F, 1.0) / t_cont - 1
print(f"delay excess of ratio e at gamma 1 = {100 * penalty:.2f} %")
for n in range(2, 7):
    print(f"N = {n}: ratio {F ** (1 / n):.3f}, "
          f"delay {chain_delay(n, F, GAMMA):.2f} ps")
print(f"best integer N: gamma 1 -> {N_best}, gamma 0 -> {N_naive}")
print(f"N = {N_best} is best for F from {F_low:.1f} to {F_high:.1f}")
print("sizes of best chain = "
      + ", ".join(f"{f_best ** i:.2f}" for i in range(N_best)))
for n in (N_best, N_naive):
    total, energy = cost(n)
    print(f"N = {n}: summed size {total:.1f}, energy/cycle {energy:.1f} fJ")
print(f"last inverter: R = {1e3 * R_last:.1f} Ohm, "
      f"drain C = {C_drain:.2f} fF")
print(f"Cu resistivity at {temp_use:.0f} K = {rho_use:.2f} uOhm cm")
print(f"wire resistance = {1e3 * R_wire:.2f} Ohm")
print(f"relative permittivity = {eps_r:.1f}, flight time = {flight:.2f} ps")
print(f"wire inductance = {1e3 * L_wire:.1f} pH")
print(f"last-stage delay, pure capacitance = {last_delay:.2f} ps")
print(f"last-stage delay with wire R = {with_r:.2f} ps")
print(f"last-stage delay with wire R and L = {with_rl:.2f} ps")
print(f"neighbour share of wire capacitance = {neighbour_fraction:.2f}")
print(f"added delay, neighbours switch oppositely = {crosstalk:.2f} ps")
print(f"transistor threshold / supply = {V_T:.2f}")
print(f"simulated optimum ratio, gamma 0 = {sim_zero:.3f}")
print(f"simulated optimum ratio, gamma 1 = {sim_one:.3f}")
print(f"gate-drain coupling / input capacitance = {miller:.2f}")
print(f"simulated optimum with coupling, gamma 1 = {sim_miller:.3f}")
print(f"stage delay factor from coupling at ratio 4 = "
      f"{interior_miller / interior:.3f}")
print(f"input edge for chain simulation = {input_edge:.0f} ps")
for n in (3, 4, 5):
    print(f"simulated chain N = {n}: {sim_plain[n]:.2f} ps, "
          f"with coupling {sim_coupled[n]:.2f} ps")
print("every check passed")
```

Running it gives:

```
unit inverter: R0 = 10.0 kOhm, C0 = 0.50 fF
self-loading gamma = 1.0, supply = 1.0 V
R0*C0 = 5.00 ps, ln2*R0*C0 = 3.466 ps
Cu wire length, width, thickness = 400, 1.0, 1.0 um
wire capacitance = 0.25 fF/um, total 100.0 fF
load ratio F = 200.0, ln F = 5.2983
optimum ratio at gamma 0.0 = 2.7183
optimum ratio at gamma 0.5 = 3.1810
optimum ratio at gamma 1.0 = 3.5911
optimum ratio at gamma 2.0 = 4.3191
slope df/dgamma at gamma 1 (numerical) = 0.7822
continuous N at gamma 0 = 5.298
continuous N at gamma 1 = 4.144
continuous minimum delay, gamma 1 = 65.94 ps
delay excess of ratio e at gamma 1 = 3.54 %
N = 2: ratio 14.142, delay 104.96 ps
N = 3: ratio 5.848, delay 71.20 ps
N = 4: ratio 3.761, delay 66.00 ps
N = 5: ratio 2.885, delay 67.33 ps
N = 6: ratio 2.418, delay 71.08 ps
best integer N: gamma 1 -> 4, gamma 0 -> 5
N = 4 is best for F from 82.2 to 299.6
sizes of best chain = 1.00, 3.76, 14.14, 53.18
N = 4: summed size 72.1, energy/cycle 172.1 fJ
N = 5: summed size 105.5, energy/cycle 205.5 fJ
last inverter: R = 188.0 Ohm, drain C = 26.59 fF
Cu resistivity at 373 K = 2.57 uOhm cm
wire resistance = 10.28 Ohm
relative permittivity = 3.0, flight time = 2.31 ps
wire inductance = 53.4 pH
last-stage delay, pure capacitance = 16.50 ps
last-stage delay with wire R = 16.93 ps
last-stage delay with wire R and L = 16.66 ps
neighbour share of wire capacitance = 0.50
added delay, neighbours switch oppositely = 6.52 ps
transistor threshold / supply = 0.30
simulated optimum ratio, gamma 0 = 2.718
simulated optimum ratio, gamma 1 = 3.591
gate-drain coupling / input capacitance = 0.20
simulated optimum with coupling, gamma 1 = 3.635
stage delay factor from coupling at ratio 4 = 1.114
input edge for chain simulation = 30 ps
simulated chain N = 3: 67.41 ps, with coupling 72.40 ps
simulated chain N = 4: 65.82 ps, with coupling 71.49 ps
simulated chain N = 5: 68.66 ps, with coupling 75.10 ps
every check passed
```
